Quasidegenerate NEVPT2 for LiF: removing the state-specific double crossing

**Question**

I am computing the two lowest singlet sigma states of LiF, one ionic (Li⁺F⁻) and one neutral (LiF as two atoms). The basis is 6-31+G* on F and 6-31G on Li. The orbitals come from a CASSCF with two electrons in two orbitals (F 2p sigma and Li 2s), averaged over the two states with equal weights. The CASSCF curves avoid each other, as they should.

I then add a strongly contracted NEVPT2 correction to each state separately. If E₁ and E₂ are the corrected energies, labelled by the CASSCF state they came from, the gap E₂ − E₁ behaves like this:

R = 4.17 Å: +0.28 eV
R = 5.00 Å: −0.27 eV
R = 6.25 Å: +0.16 eV

So the curves cross, and then cross back. Two states of the same symmetry should not do this in a diatomic molecule. I have read that a "quasidegenerate" version uses a 2×2 matrix. How is its off-diagonal element built, why are there two crossings rather than one, and does the matrix really remove both?

**Answer**

Your program need not be wrong. The perturbation theory corrects each energy but keeps the ionic–neutral mixing that CASSCF chose. That mixing is out of date once the correction has shifted the two configurations relative to each other. The cure is to compute the coupling at second order too, and to diagonalize afterwards.

**1. The zeroth-order Hamiltonian**

Let |m⟩, m = 1, 2, be the two reference states with CASSCF energies E_m. They are eigenstates of H within the active space, so ⟨n|H|m⟩ = E_m δ_nm. Below, I, J, K are inactive spin orbitals (doubly filled in the reference), A, B, C, D active ones and R, S virtual ones; P and Q are general. Small i, j, r, s are the spatial orbitals. With antisymmetrized integrals,

H = Σ h_PQ a†_P a_Q + ¼ Σ ⟨PQ||RS⟩ a†_P a†_Q a_S a_R + E_nuc,

where this one sum runs over all spin orbitals. The filled inactive orbitals add a mean field to the one-electron part:

f_PQ = h_PQ + Σ_K ⟨PK||QK⟩.

The active electrons therefore feel

H_act = Σ f_AB a†_A a_B + ¼ Σ ⟨AB||CD⟩ a†_A a†_B a_D a_C.

NEVPT2 uses the Dyall Hamiltonian, which keeps H_act in full and treats the other orbitals through orbital energies ε:

H_D = Σ_I ε_I a†_I a_I + Σ_R ε_R a†_R a_R + H_act + C.

The constant C is chosen so that H_D|m⟩ = E_m|m⟩. I take ε from the Fock matrix of the state-averaged density, diagonalized separately among inactive and among virtual orbitals. Both states then share one set of orbitals and one H_D. "State-specific" below means separate corrections with this common H_D; orbital energies chosen separately for each state would give somewhat different numbers.

**2. The perturber functions**

Let g denote one pattern of holes in the inactive orbitals and electrons in the virtual orbitals, and P_g the projector onto all determinants with that pattern. Strong contraction keeps one function per pattern and per state:

φ_g(m) = P_g H|m⟩.

H moves at most two electrons, so there are eight kinds of pattern. For given spin labels, φ_g(m) is an active-space operator acting on |m⟩:

ij → rs: ⟨RS||IJ⟩
ij → r: Σ_A ⟨RA||IJ⟩ a†_A
i → rs: Σ_A ⟨RS||IA⟩ a_A
ij → active: ½ Σ_AB ⟨AB||IJ⟩ a†_A a†_B
active → rs: ½ Σ_AB ⟨RS||AB⟩ a_B a_A
i → r: f_RI + Σ_AB ⟨RA||IB⟩ a†_A a_B
i → active: Σ_A f_AI a†_A + ½ Σ_ABC ⟨AB||IC⟩ a†_A a†_B a_C
active → r: Σ_A f_RA a_A + ½ Σ_ABC ⟨RA||BC⟩ a†_A a_C a_B

The factors come from the ¼ in H. A pair of labels of different type, such as R and A, occurs in two orders, and so does a fixed pair such as I and J. Each such pair gives a factor 2. A pair summed freely, such as A and B, gives none. In the i → r line, for example, both pairs are mixed and ¼·2·2 = 1. Moving a_I to the left past a†_A a_B involves two interchanges, so the sign stays positive. Terms with an inactive spectator K have been collected in f. An overall sign for a given set of outer labels is irrelevant, because φ_g appears twice in what follows.

A spatial pattern g can contain several spin assignments. Its norms, overlaps and matrix elements of H_D are sums over the distinct ones; the energy E_g defined below is the quotient of two such sums.

**3. The effective Hamiltonian**

Look for two corrected states |m⟩ + |χ_m⟩, with χ_m outside the active space, that span a space invariant under H:

H(|m⟩ + |χ_m⟩) = Σ_n (|n⟩ + |χ_n⟩)(H_eff)_nm.

Projecting onto ⟨n|, and using ⟨n|χ_m⟩ = 0, gives

(H_eff)_nm = E_m δ_nm + W_nm, W_nm = ⟨n|H|χ_m⟩.

Now find χ_m to first order. Outside the active space, replace H acting on χ_m by H_D, and on the right replace H_eff by its leading part E_m δ_nm. Then, for each pattern g,

P_g H|m⟩ + P_g H_D|χ_m⟩ = E_m P_g|χ_m⟩.

H_D does not change g, so different patterns decouple. Insert χ_m = Σ_g c_g φ_g(m) and project onto φ_g(m). With the norm N_g(m) = ⟨φ_g(m)|φ_g(m)⟩ and E_g(m) = ⟨φ_g(m)|H_D|φ_g(m)⟩/N_g(m),

N_g(m) + c_g E_g(m) N_g(m) = c_g E_m N_g(m),

c_g = −1/[E_g(m) − E_m].

Patterns with zero norm are left out. The remaining matrix element is

⟨n|H|φ_g(m)⟩ = ⟨n|H P_g H|m⟩ = ⟨φ_g(n)|φ_g(m)⟩,

because P_g² = P_g. Therefore

W_nm = −Σ_g ⟨φ_g(n)|φ_g(m)⟩ / [E_g(m) − E_m].

For n = m the numerator is N_g(m), and this is your state-specific correction. For n ≠ m it is the missing coupling. You already have the functions φ_g(1) and φ_g(2); you need their overlaps as well as their norms.

The denominator is easy to evaluate. If e_m is the eigenvalue of H_act for |m⟩,

E_g(m) − E_m = Σ ε(virtuals filled) − Σ ε(holes) + ⟨φ_g(m)|H_act|φ_g(m)⟩/N_g(m) − e_m.

For ij → rs the active state is untouched, so the last two terms cancel. These patterns add the same constant to W₁₁ and W₂₂, and nothing to W₁₂.

One detail needs a choice. The denominator depends on m, so W₁₂ and W₂₁ differ slightly. I replace both by their mean, called W₁₂ from here on.

**4. What happens at a state-specific crossing**

The state-specific gap, with its sign, is

G_SS = E₂ − E₁ + W₂₂ − W₁₁,

where E₁ and E₂ are now the CASSCF energies. A symmetric 2×2 matrix with diagonal elements x and y and off-diagonal element b has eigenvalues (x + y)/2 ± ½√[(y − x)² + 4b²]. The quasidegenerate gap is thus

G_QD = √(G_SS² + 4W₁₂²).

Where your curves cross, G_SS = 0 and G_QD = 2|W₁₂|. Each crossing is opened, provided W₁₂ does not vanish there.

**5. Why there are two crossings**

Use ionic and neutral configurations as the basis. Let a be the reference energy of the ionic one minus that of the neutral one, and V their coupling. The ionic energy contains the attraction −e²/(4πε₀R), so a rises as the atoms separate. Let the second-order correction lower the ionic configuration by Δ > 0 more than the neutral one, and let it change the coupling by w. With the ionic configuration first, and constants common to both states dropped,

reference: [[a, V], [V, 0]]
correction: [[−Δ, w], [w, 0]]

The reference gap is S = √(a² + 4V²). The upper state is (cos θ, sin θ) and the lower one (−sin θ, cos θ), with

cos 2θ = a/S, sin 2θ = 2V/S.

The expectation values of the correction are

upper: −Δ cos²θ + 2w sin θ cos θ
lower: −Δ sin²θ − 2w sin θ cos θ

Their difference is −Δ cos 2θ + 2w sin 2θ, so

G_SS = S + (−Δa + 4Vw)/S.

Multiply by S and use S² = a² + 4V²:

S·G_SS = a² − Δa + 4V(V + w).

This is quadratic in a. If Δ, V and w are constant, its zeros are

a = ½{Δ ± √[Δ² − 16V(V + w)]}.

For w = 0 and V ≠ 0 there are two crossings if Δ > 4|V|, a single touching point if Δ = 4|V|, and none if Δ < 4|V|. The double crossing is therefore not inevitable. With Δ = 1 eV and V = 0.2 eV, the zeros are a = ½(1 ± 0.6) eV, or 0.2 and 0.8 eV. With V = 0.3 eV, 4V exceeds Δ and the curves stay apart.

For weak coupling and w = 0, the zeros approach 4V²/Δ and Δ − 4V²/Δ. The first lies just beyond the CASSCF avoided crossing at a = 0. At a = 0 the reference states are equal mixtures and receive equal corrections; the zero is reached once the difference of the corrections, Δ cos 2θ, has grown to equal the reference gap S. A little further out they separate into neutral (lower) and ionic (upper), the ionic one gains almost the full Δ, and it drops below the other. The second zero lies near a = Δ, where the corrected configurations really are degenerate. Beyond it the ionic state is on top again.

The full matrix adds the correction before diagonalizing:

G_QD = √[(a − Δ)² + 4(V + w)²].

It has one avoided crossing, at a = Δ, if Δ and V + w vary slowly with R. It closes only if a = Δ and V + w = 0 at the same distance.

**6. Your LiF calculation**

I ran your basis and active space with all electrons correlated. Gaps and |W₁₂| are in eV:

| R/Å | CASSCF | G_SS | G_QD | \|W₁₂\| |
|---|---|---|---|---|
| 3.33 | 1.441 | 1.938 | 2.049 | 0.332 |
| 3.85 | 0.896 | 0.902 | 1.193 | 0.390 |
| 4.17 | 0.741 | 0.276 | 0.782 | 0.366 |
| 4.55 | 0.750 | −0.192 | 0.544 | 0.254 |
| 5.00 | 0.914 | −0.272 | 0.383 | 0.135 |
| 5.56 | 1.162 | −0.101 | 0.160 | 0.062 |
| 6.25 | 1.441 | 0.157 | 0.165 | 0.025 |
| 7.14 | 1.730 | 0.438 | 0.438 | 0.008 |

I located the zeros of G_SS by interpolating in 1/R and repeating the calculation at the interpolated distance.

The inner crossing is at R = 4.35 Å (8.22 bohr), close to the smallest CASSCF gap. There E₂ − E₁ = 0.723 eV, W₁₁ = −5.440 eV and W₂₂ = −6.164 eV, so

G_SS = 0.723 − 6.164 + 5.440 ≈ 0 eV, within rounding.

The two raw off-diagonal elements are 0.323 and 0.314 eV. Their mean is 0.3186 eV, and G_QD = 2 × 0.3186 = 0.637 eV. The crossing has become a wide gap.

The outer crossing is at R = 5.82 Å (11.00 bohr). There E₂ − E₁ = 1.275 eV, W₁₁ = −5.205 eV and W₂₂ = −6.480 eV, which again cancel. The raw off-diagonal elements are 0.0443 and 0.0421 eV, so G_QD = 0.0443 + 0.0421 = 0.086 eV. This is the avoided crossing of the corrected problem. Over all the distances I computed, G_QD has one local minimum. The smallest computed value is 0.085 eV at 5.83 Å. The next computed distance is 6.25 Å, so the minimum is only bracketed between 5.82 and 6.25 Å, and 0.085 eV is an upper bound on it.

Taking the mean of W₁₂ and W₂₁ is not what opens the gaps. For the unsymmetrized matrix, 4W₁₂² is replaced by 4W₁₂W₂₁. At the outer crossing that gives 2√(0.0443 × 0.0421) = 0.086 eV, the same to this precision.

To see the mechanism in the inverted region, take R = 5.00 Å and diagonalize the 2×2 matrix of the dipole moment along the bond between the two reference states. Its eigenvalues are −0.02 and 4.99 e·Å. One elementary charge moved over 5.00 Å would give 5.00 e·Å, so the eigenvectors are a neutral and an ionic configuration. In this basis

a = 0.847 eV, V = 0.173 eV, Δ = 1.200 eV, w = −0.099 eV.

Then S = √(0.847² + 4 × 0.173²) ≈ 0.91 eV, the CASSCF gap of the table (0.914 eV), and

G_SS = 0.914 + [−1.200 × 0.847 + 4 × 0.173 × (−0.099)]/0.914 = −0.27 eV,

which is your negative gap. CASSCF places the neutral configuration lower by 0.847 eV. After the correction, a − Δ ≈ −0.35 eV, and the ionic one is lower. The state-specific method still uses states mixed for the first situation. The matrix remixes them for the second:

G_QD = √[0.35² + 4 × (0.173 − 0.099)²] = 0.38 eV.

The correction w is not small here: it reduces the coupling from 0.173 to about 0.07 eV. Setting w = 0 would overestimate the quasidegenerate gap at this distance. Nor are V and Δ constant along the scan, so the model of section 5 gives the mechanism but not the positions. At the inner crossing the same analysis gives a = 0.39, V = 0.30, Δ = 0.93 and w = −0.13 eV. There Δ < 4V, and with w = 0 the gap would still be 0.723 − 0.93 × 0.39/0.723 = +0.22 eV; the inner zero would move out to about 4.5 Å. The coupling is not weak there, and a = 0 lies near 3.9 Å, inside the smallest CASSCF gap, because V falls as R grows.

**7. What the matrix does not repair**

The result is still second-order perturbation theory on a two-orbital reference in a small basis. The position and width of the avoided crossing depend on Δ and V + w, and I would not take 5.8 Å or 0.086 eV as predictions for the real molecule. The two states must also span the near-degeneracy: a third state coming close would have to be added to the matrix. Finally, the denominators E_g(m) − E_m must stay well away from zero. In this scan the smallest was 3.8 eV, so no perturber came close to either reference state.

In practice, plot the eigenvalues of diag(E₁, E₂) + W instead of its diagonal elements. Far from the avoided crossing the two sets can nearly coincide, as at 7.14 Å; between and around your two crossings they do not.
